# Lorentzian Electron-Phonon Rates Break Detailed Balance and Overheat Electrons in Wide Bands: a program that tests the result

```python
# Result under test: replacing the energy delta function by a Lorentzian in
# electron-phonon rates breaks detailed balance. In a wide band the zero-field
# steady state is then overheated and nonthermal; an equally broad kernel whose
# phonon occupation follows the signed transferred energy stays thermal.
# Thermal here means Maxwellian in the band energy, which neglects the
# electron-phonon interaction energy.
# Symbols: energies in meV; OMEGA phonon energy, GAMMA Lorentzian half width,
# N_PH phonon occupation, KT lattice thermal energy, d = final - initial energy.
# The rate from E into dE' is C * sqrt(E') * kernel(E' - E) dE'.
import numpy as np
from scipy import constants as sc
from scipy.special import gammaincc

MEV = sc.e * 1e-3
T_LATTICE = 300.0
KT = sc.k * T_LATTICE / MEV
K_MEV = sc.k / MEV
OMEGA, GAMMA, TOP = 62.0, 4.0, 1000.0
N_PH = 1 / np.expm1(OMEGA / KT)
# rough silicon-like inputs
MASS = 0.32 * sc.m_e
COUPLING = 11e8 * 100 * sc.e      # J/m
DENSITY = 2330.0                  # kg/m^3
MOBILITY = 0.14                   # m^2/(V s)
CARRIERS = 1e22                   # 1/m^3


def lorentz(x, width):
    return width / np.pi / (x * x + width * width)


def naive(d, width=GAMMA, omega=OMEGA):
    n = 1 / np.expm1(omega / KT)
    return n * lorentz(d - omega, width) + (n + 1) * lorentz(d + omega, width)


def thermal(d, width=GAMMA):
    d = np.where(np.abs(d) < 1e-6, 1e-6, d)
    odd = lorentz(d - OMEGA, width) - lorentz(d + OMEGA, width)
    return odd / np.expm1(d / KT)


def sharp(d, h, tail):
    """Grid delta functions plus far Lorentzian tails of tiny width `tail`."""
    def line(x):
        on_shell = np.abs(x) < h / 2
        safe = np.where(on_shell, 1.0, x)
        return np.where(on_shell, 1 / h, tail / np.pi / safe**2)
    return N_PH * line(d - OMEGA) + (N_PH + 1) * line(d + OMEGA)


def grid(top, h):
    return h * (np.arange(int(round(top / h))) + 0.5)


def generator(E, kernel, dos=np.sqrt):
    h = E[1] - E[0]
    rate = kernel(E[None, :] - E[:, None]) * dos(E)[None, :] * h
    gen = rate.T.copy()
    gen[np.diag_indices(len(E))] -= rate.sum(axis=1)
    return gen


def steady(E, kernel, dos=np.sqrt):
    gen = generator(E, kernel, dos)
    gen[-1] = 1.0
    rhs = np.zeros(len(E))
    rhs[-1] = 1.0
    return np.linalg.solve(gen, rhs)


def maxwell(E, dos=np.sqrt):
    p = dos(E) * np.exp(-E / KT)
    return p / p.sum()


def temperature(mean_energy):
    return 2 * mean_energy / (3 * K_MEV)


def distance(p, q):
    return 0.5 * np.abs(p - q).sum()


# --- rate prefactor: explicit plane-wave sum against the energy integral
omega_ang = OMEGA * MEV / sc.hbar
C = (COUPLING**2 * MASS**1.5 / (np.sqrt(2) * np.pi * DENSITY * sc.hbar**3
     * omega_ang)) * np.sqrt(MEV)          # 1/(s sqrt(meV))
R, box_top, E_start = 60, 300.0, 100.0
length = 2 * np.pi * R * sc.hbar / np.sqrt(2 * MASS * box_top * MEV)
idx = np.arange(-R, R + 1)**2
n2 = idx[:, None, None] + idx[None, :, None] + idx[None, None, :]
E_box = n2[n2 <= R * R] * (box_top / R**2)
M2 = sc.hbar * COUPLING**2 / (2 * DENSITY * length**3 * omega_ang)
rate_sum = 2 * np.pi / sc.hbar * M2 * naive(E_box - E_start).sum() / MEV
fine = grid(box_top, 0.05)
rate_int = C * (np.sqrt(fine) * naive(fine - E_start)).sum() * 0.05
assert abs(rate_sum / rate_int - 1) < 0.02   # finite box: shell-count noise
rate_sharp = C * (N_PH * np.sqrt(E_start + OMEGA)
                  + (N_PH + 1) * np.sqrt(E_start - OMEGA))

# --- sharp rates: Maxwellian stationary, but one steady state per ladder
E2 = grid(500.0, 2.0)
gen = generator(E2, lambda d: sharp(d, 2.0, 0.0))
assert np.abs(gen @ maxwell(E2)).max() < 1e-12 * np.abs(gen).max()
ladders = len(E2) - np.linalg.matrix_rank(gen)
assert ladders == int(round(OMEGA / 2.0))


# --- transfer temperature and cycle test
def transfer_kT(d):
    return -d / np.log(naive(d) / naive(-d))


kT_small = (2 * N_PH + 1) * (OMEGA**2 + GAMMA**2) / (4 * OMEGA)
assert abs(transfer_kT(0.01) / kT_small - 1) < 1e-3
assert abs(transfer_kT(1e5) / ((2 * N_PH + 1) * 1e10 / (4 * OMEGA)) - 1) < 0.01


def cycle(kernel):
    up, down = kernel(OMEGA), kernel(-OMEGA)
    return float(up**2 * kernel(-2 * OMEGA) / (down**2 * kernel(2 * OMEGA)))


assert abs(cycle(thermal) - 1) < 1e-10
assert cycle(naive) < 0.5

# --- main steady states
E = grid(TOP, 1.0)
p_mb = maxwell(E)
p_bad = steady(E, naive)
p_good = steady(E, thermal)
mean_bad, mean_good = p_bad @ E, p_good @ E
assert p_bad.min() > 0
assert distance(p_good, p_mb) < 1e-8
assert abs(mean_good / (1.5 * KT) - 1) < 5e-3   # midpoint grid at band bottom
assert temperature(mean_bad) > 1.1 * T_LATTICE
E_half = grid(TOP, 0.5)
mean_half = steady(E_half, naive) @ E_half
assert abs(mean_half / mean_bad - 1) < 0.01

f_bad = p_bad / np.sqrt(E)


def local_T(e1, e2):
    i, j = np.searchsorted(E, [e1, e2])
    return (E[j] - E[i]) / np.log(f_bad[i] / f_bad[j]) / K_MEV


T_body, T_tail = local_T(31, 93), local_T(400, 600)
assert T_tail > 3 * T_body
hot_bad = p_bad[E > 500].sum()
hot_mb = gammaincc(1.5, 500 / KT)
assert hot_bad > 1e3 * hot_mb

# --- phonon energy account in the steady state
jump = E[None, :] - E[:, None]
net = ((N_PH + 1) * lorentz(jump + OMEGA, GAMMA)
       - N_PH * lorentz(jump - OMEGA, GAMMA)) @ np.sqrt(E)
power = C * OMEGA * (p_bad @ net) * 1e-12         # meV/ps, grid step 1 meV
drift = (generator(E, naive) @ p_bad) @ E * C * 1e-12
assert power > 0 and abs(drift) < 1e-6 * power
field = np.sqrt(power * MEV * 1e12 / (sc.e * MOBILITY))   # V/m

# --- dependence on width and on band top
widths = [1.0, 2.0, 4.0, 8.0]
mean_w = [steady(E, lambda d, w=w: naive(d, w)) @ E for w in widths]
assert np.all(np.diff(mean_w) > 0)
tops = [500.0, 1000.0, 2000.0]
mean_t = []
for top in tops:
    Et = grid(top, 2.0)
    mean_t.append(steady(Et, naive) @ Et)
assert np.all(np.diff(mean_t) > 0)
wide = []
for top in (3000.0, 5000.0):
    Et = grid(top, 2.0)
    wide.append(steady(Et, lambda d: naive(d, 2.0)) @ Et)
slope_num = (wide[1] - wide[0]) / 2000.0
slope_law = 2 * (2 * N_PH + 1) * 2.0 / (3 * np.pi * OMEGA)
# leading order only: corrections of order OMEGA/top and GAMMA/OMEGA remain
assert abs(slope_num / slope_law - 1) < 0.2

# --- band narrower than one phonon: at this lattice temperature the error cools
En = grid(50.0, 1.0)
narrow_bad, narrow_mb = steady(En, naive) @ En, maxwell(En) @ En
assert narrow_bad < narrow_mb

# --- vanishing width: tails alone set the ladder weights; an added thermal
# kernel restores them only while its links between ladders outweigh the tails
p_lim = steady(E, lambda d: sharp(d, 1.0, 1e-4))
p_mix = steady(E, lambda d: sharp(d, 1.0, 1e-4) + 0.05 * thermal(d))
dist_lim, dist_mix = distance(p_lim, p_mb), distance(p_mix, p_mb)
assert dist_lim > 0.01 and dist_mix < 0.1 * dist_lim


# --- size of neglected effects
def dos_np(e):
    a = 5e-4                                     # 0.5 per eV
    return np.sqrt(e * (1 + a * e)) * (1 + 2 * a * e)


np_bad, np_mb = steady(E, naive, dos_np) @ E, maxwell(E, dos_np) @ E
two = steady(E, lambda d: naive(d) + 0.3 * naive(d, GAMMA, 47.0)) @ E
N_c = 12 * (MASS * sc.k * T_LATTICE / (2 * np.pi * sc.hbar**2))**1.5

print(f"lattice temperature {T_LATTICE:.0f} K, kT = {KT:.3f} meV")
print(f"phonon energy {OMEGA:.0f} meV, occupation N = {N_PH:.4f}")
print(f"half width {GAMMA:.0f} meV, band top {TOP:.0f} meV, grid 1 meV")
print(f"mass {MASS/sc.m_e:.2f} m_e, coupling {COUPLING/sc.e/100:.2e} eV/cm, "
      f"density {DENSITY:.0f} kg/m3")
print(f"rate prefactor C = {C:.3e} 1/(s sqrt(meV))")
print(f"box sum / energy integral of rate = {rate_sum/rate_int:.4f}")
print(f"sharp rate at 100 meV = {rate_sharp:.3e} 1/s, "
      f"hbar*rate = {sc.hbar*rate_sharp/MEV:.2f} meV")
print(f"sharp rates, 2 meV grid: independent steady states = {ladders}")
for d in (31.0, 62.0, 124.0, 310.0):
    print(f"transfer {d:.0f} meV: up/down kernel ratio {naive(d)/naive(-d):.4f}, "
          f"Boltzmann {np.exp(-d/KT):.3e}, T = {transfer_kT(d)/K_MEV:.0f} K")
print(f"small-transfer temperature = {kT_small/K_MEV:.1f} K")
print(f"cycle ratio: Lorentzian {cycle(naive):.4f}, "
      f"thermal kernel {cycle(thermal):.6f}")
print(f"mean energy: Lorentzian {mean_bad:.2f} meV, thermal kernel "
      f"{mean_good:.2f} meV, 1.5 kT {1.5*KT:.2f} meV")
print(f"equivalent temperature: Lorentzian {temperature(mean_bad):.1f} K, "
      f"thermal kernel {temperature(mean_good):.1f} K")
print(f"thermal kernel: distance from Maxwellian {distance(p_good,p_mb):.1e}")
print(f"Lorentzian: distance from Maxwellian {distance(p_bad,p_mb):.4f}")
print(f"mean-energy shift, grid 1 -> 0.5 meV = {mean_half-mean_bad:.4f} meV")
print(f"local temperature 31-93 meV {T_body:.0f} K, 400-600 meV {T_tail:.0f} K")
print(f"fraction above 500 meV: Lorentzian {hot_bad:.3e}, "
      f"Maxwellian {hot_mb:.3e}")
print(f"spurious lattice heating = {power:.2f} meV/ps per electron")
print(f"equivalent field at {MOBILITY*1e4:.0f} cm2/Vs = {field/1e5:.2f} kV/cm")
for w, m in zip(widths, mean_w):
    print(f"half width {w:.0f} meV: mean {m:.2f} meV, T = {temperature(m):.1f} K")
for t, m in zip(tops, mean_t):
    print(f"band top {t:.0f} meV (2 meV grid): mean {m:.2f} meV, "
          f"T = {temperature(m):.1f} K")
print(f"slope of mean with top, 3-5 eV, half width 2 meV: "
      f"solved {slope_num:.5f}, leading order {slope_law:.5f}")
print(f"band top 50 meV: mean Lorentzian {narrow_bad:.2f} meV, "
      f"Maxwellian {narrow_mb:.2f} meV")
print(f"width -> 0: distance from Maxwellian {dist_lim:.4f}, "
      f"T = {temperature(p_lim @ E):.1f} K")
print(f"tail width near 0 with 5% thermal mixing: distance {dist_mix:.2e}")
print(f"nonparabolic band (0.5/eV): mean {np_bad:.2f} meV, "
      f"Maxwellian {np_mb:.2f} meV")
print(f"second phonon 47 meV, strength 0.3: mean {two:.2f} meV")
print(f"degeneracy n/N_c at {CARRIERS*1e-6:.0e} cm-3 = {CARRIERS/N_c:.2e}")
print("all assertions hold")
```

Running it gives:

```
lattice temperature 300 K, kT = 25.852 meV
phonon energy 62 meV, occupation N = 0.1000
half width 4 meV, band top 1000 meV, grid 1 meV
mass 0.32 m_e, coupling 1.10e+09 eV/cm, density 2330 kg/m3
rate prefactor C = 5.411e+11 1/(s sqrt(meV))
box sum / energy integral of rate = 1.0001
sharp rate at 100 meV = 4.357e+12 1/s, hbar*rate = 2.87 meV
sharp rates, 2 meV grid: independent steady states = 31
transfer 31 meV: up/down kernel ratio 0.2016, Boltzmann 3.015e-01, T = 225 K
transfer 62 meV: up/down kernel ratio 0.0919, Boltzmann 9.088e-02, T = 301 K
transfer 124 meV: up/down kernel ratio 0.2004, Boltzmann 8.258e-03, T = 895 K
transfer 310 meV: up/down kernel ratio 0.5146, Boltzmann 6.198e-06, T = 5415 K
small-transfer temperature = 216.7 K
cycle ratio: Lorentzian 0.0422, thermal kernel 1.000000
mean energy: Lorentzian 56.64 meV, thermal kernel 38.76 meV, 1.5 kT 38.78 meV
equivalent temperature: Lorentzian 438.2 K, thermal kernel 299.8 K
thermal kernel: distance from Maxwellian 3.9e-16
Lorentzian: distance from Maxwellian 0.0817
mean-energy shift, grid 1 -> 0.5 meV = 0.0120 meV
local temperature 31-93 meV 328 K, 400-600 meV 2079 K
fraction above 500 meV: Lorentzian 7.235e-03, Maxwellian 2.027e-08
spurious lattice heating = 41.64 meV/ps per electron
equivalent field at 1400 cm2/Vs = 5.45 kV/cm
half width 1 meV: mean 43.65 meV, T = 337.7 K
half width 2 meV: mean 47.90 meV, T = 370.6 K
half width 4 meV: mean 56.64 meV, T = 438.2 K
half width 8 meV: mean 75.05 meV, T = 580.6 K
band top 500 meV (2 meV grid): mean 47.60 meV, T = 368.3 K
band top 1000 meV (2 meV grid): mean 56.61 meV, T = 437.9 K
band top 2000 meV (2 meV grid): mean 74.07 meV, T = 573.0 K
slope of mean with top, 3-5 eV, half width 2 meV: solved 0.00841, leading order 0.00821
band top 50 meV: mean Lorentzian 20.97 meV, Maxwellian 23.09 meV
width -> 0: distance from Maxwellian 0.0284, T = 305.8 K
tail width near 0 with 5% thermal mixing: distance 1.96e-05
nonparabolic band (0.5/eV): mean 62.74 meV, Maxwellian 39.98 meV
second phonon 47 meV, strength 0.3: mean 58.40 meV
degeneracy n/N_c at 1e+16 cm-3 = 3.67e-04
all assertions hold
```
